# Half-Filling Fermi Level of a One-Electron Trap in a Magnetic Field: a program that tests the result

```python
# RESULT UNDER TEST
# A trap holds 0 or 1 electron; the filled trap is a spin 1/2 in a field B.
# The Fermi level at which its mean occupancy is 1/2 is
#     mu_half = E_t - kT ln[2 cosh(Delta/kT)],   Delta = g muB B / 2,
# which is E_t - kT ln 2 at B = 0.
# E_t: energy of filled minus empty trap at B = 0 (taken as zero of energy)
# U: extra energy of a second electron;  T: temperature;  g: g-factor
# Energies are in meV unless a name says otherwise.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

q, hbar, m0, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0
KB = const.k / q * 1e3
MUB = const.physical_constants["Bohr magneton in eV/T"][0] * 1e3
G = 2.0


def zeeman(B, g=G):
    return 0.5 * g * MUB * B


def half_level(T, B, g=G):
    """Derived formula for mu_half - E_t."""
    x = zeeman(B, g) / (KB * T)
    return -KB * T * np.logaddexp(x, -x)


# ---- independent road: four-state Fock space with a field of any direction
a = np.array([[0, 1], [0, 0]], complex)
c_ops = [np.kron(a, np.eye(2)), np.kron(np.diag([1, -1]), a)]
n_ops = [c.conj().T @ c for c in c_ops]
N_OP = n_ops[0] + n_ops[1]
PAULI = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]
DIRECTION = np.array([2.0, -1.0, 2.0]) / 3.0


def fock_number(mu, T, B, U):
    H = U * n_ops[0] @ n_ops[1] - mu * N_OP
    for axis in range(3):
        for i in range(2):
            for j in range(2):
                H = H + (zeeman(B) * DIRECTION[axis] * PAULI[axis][i, j]
                         * c_ops[i].conj().T @ c_ops[j])
    energy, vec = np.linalg.eigh(H)
    weight = np.exp(-(energy - energy.min()) / (KB * T))
    number = np.real(np.einsum("ik,ij,jk->k", vec.conj(), N_OP, vec))
    return float(weight @ number / weight.sum())


def fock_level(T, B, U, target=0.5):
    span = 40 * KB * T + 20
    return brentq(lambda mu: fock_number(mu, T, B, U) - target,
                  -span, U + span)


T_COLD, T_ROOM = 4.2, 300.0
U_BIG = 3000.0
for T in (T_COLD, 77.0, T_ROOM):
    for B in (0.0, 3.0, 10.0):
        assert abs(fock_level(T, B, U_BIG) - half_level(T, B)) < 1e-7
assert abs(fock_level(T_COLD, 0, U_BIG) + KB * T_COLD * np.log(2)) < 1e-8
# without repulsion the offset is kT ln 3; the 1/2 transition has + sign
assert abs(fock_level(T_COLD, 0, 0.0) + KB * T_COLD * np.log(3)) < 1e-8
assert abs(fock_level(T_COLD, 10, 400.0, 1.5)
           - (400.0 - half_level(T_COLD, 10))) < 1e-8
# occupancy when the Fermi level sits at E_t
occ_at_level = fock_number(0.0, T_COLD, 0.0, U_BIG)
assert abs(occ_at_level - 2 / 3) < 1e-10
# width of the filling step between occupancies 0.1 and 0.9
step_width = 2 * KB * T_COLD * np.log(9)
assert abs(fock_level(T_COLD, 0, U_BIG, 0.9)
           - fock_level(T_COLD, 0, U_BIG, 0.1) - step_width) < 1e-7

# ---- weak-field and strong-field limits
s = sp.symbols("s", positive=True)
taylor = sp.series(sp.log(2 * sp.cosh(s)), s, 0, 6).removeO()
assert sp.simplify(taylor - (sp.log(2) + s**2 / 2 - s**4 / 12)) == 0
x_strong = zeeman(10.0) / (KB * 2.0)
remainder = fock_level(2.0, 10.0, U_BIG) + zeeman(10.0)
assert abs(remainder / (-KB * 2.0 * np.exp(-2 * x_strong)) - 1) < 1e-3

# ---- slopes of the half-filling level: spin entropy and moment
B_EX = 10.0
levels = np.array([zeeman(B_EX), -zeeman(B_EX)])
prob = np.exp(-levels / (KB * T_COLD))
prob /= prob.sum()
spin_entropy = -np.sum(prob * np.log(prob))          # in units of k
moment = 0.5 * G * MUB * (prob[1] - prob[0])         # meV/T, along B
h = 0.005
slope_T = (fock_level(T_COLD + h, B_EX, U_BIG)
           - fock_level(T_COLD - h, B_EX, U_BIG)) / (2 * h)
slope_B = (fock_level(T_COLD, B_EX + h, U_BIG)
           - fock_level(T_COLD, B_EX - h, U_BIG)) / (2 * h)
assert abs(slope_T / (-KB * spin_entropy) - 1) < 1e-5
assert abs(slope_B / (-moment) - 1) < 1e-5


# ---- telegraph noise: mean dwell times from the rate matrix
def dwell_ratio(mu, T, B, tunnel_rates, flip_down):
    """Mean filled time over mean empty time; spin order: upper, lower."""
    kT = KB * T
    E = np.array([zeeman(B), -zeeman(B)])
    fermi = 1 / (1 + np.exp((E - mu) / kT))
    enter = tunnel_rates * fermi
    leave = tunnel_rates * (1 - fermi)
    flip_up = flip_down * np.exp(-(E[0] - E[1]) / kT)
    decay = np.array([[leave[0] + flip_down, -flip_down],
                      [-flip_up, leave[1] + flip_up]])
    mean_filled = (enter / enter.sum()) @ np.linalg.solve(decay, np.ones(2))
    return mean_filled * enter.sum()


for rates, flip in (((1.0, 1.0), 0.0), ((1.0, 7.0), 0.0), ((5.0, 0.3), 2.0)):
    for B in (0.0, 4.0, 10.0):
        r = np.array(rates)
        mu_h = half_level(T_COLD, B)
        assert abs(dwell_ratio(mu_h, T_COLD, B, r, flip) - 1) < 1e-10
        mu_try = 0.2
        law = (2 * np.cosh(zeeman(B) / (KB * T_COLD))
               * np.exp(mu_try / (KB * T_COLD)))
        assert abs(dwell_ratio(mu_try, T_COLD, B, r, flip) / law - 1) < 1e-10

# ---- example device: rough typical values, SI units
# The channel electrons are non-interacting and fill all four states equally;
# exchange can change the lever arms and gate offsets by roughly 10 %.
# A gate offset is counted from the voltage where mu = E_t at the same T and B;
# that voltage can itself move with T and, in a spin-polarized channel, with B.
thickness, depth = 10e-9, 1.5e-9
eps_r, mass_ratio, band_degeneracy = 7.0, 0.5, 4
density = 5e16
barrier_eV, tunnel_mass, attempt_time = 2.5, 1.0, 1e-13
breakdown_MVcm = 10.0
trap_radius, layer_rms = 0.5e-9, 0.2e-9
dos = band_degeneracy * mass_ratio * m0 / (2 * np.pi * hbar**2)
c_ox = eps0 * eps_r / thickness


def quantum_capacitance(T):
    return q**2 * dos * -np.expm1(-density / (dos * const.k * T))


def lever(T):
    share = c_ox / (c_ox + quantum_capacitance(T))
    return depth / thickness + (1 - depth / thickness) * share


def gate_and_trap_potential(phi, T):
    """Grounded channel at potential phi: gate voltage, trap potential."""
    vt = const.k * T / q
    n = dos * const.k * T * np.logaddexp(0, phi / vt)
    gate = phi + q * n / c_ox
    return np.array([gate, phi + depth / thickness * (gate - phi)])


for T in (T_COLD, T_ROOM):
    vt = const.k * T / q
    phi0 = vt * np.log(np.expm1(density / (dos * const.k * T)))
    dphi = 1e-3 * vt
    diff = (gate_and_trap_potential(phi0 + dphi, T)
            - gate_and_trap_potential(phi0 - dphi, T))
    assert abs(diff[1] / diff[0] / lever(T) - 1) < 1e-5

# ---- neglected effect: double occupancy
U_est = q / (4 * np.pi * eps0 * eps_r * trap_radius) * 1e3


def repulsion_for_one_percent(T):
    y = np.exp(-1.01 * np.log(2))
    return -KB * T * np.log((1 - 2 * y) / (3 * y**2))


for T in (T_COLD, T_ROOM):
    found = fock_level(T, 0.0, repulsion_for_one_percent(T))
    assert abs(found / half_level(T, 0.0) - 1.01) < 1e-7
double_error_room = fock_level(T_ROOM, 0, U_est) - half_level(T_ROOM, 0)

# ---- neglected effect: modes that soften when the electron is captured
mode, softening, n_modes = 30.0, 0.10, 3


def vibration_shift(T):
    kT = KB * T
    return n_modes * kT * (np.log1p(-np.exp(-(1 - softening) * mode / kT))
                           - np.log1p(-np.exp(-mode / kT)))


quanta = np.arange(2000)
sum_filled = np.exp(-quanta * (1 - softening) * mode / (KB * T_ROOM)).sum()
sum_empty = np.exp(-quanta * mode / (KB * T_ROOM)).sum()
mu_vib = brentq(lambda mu: 2 * sum_filled**n_modes * np.exp(mu / (KB * T_ROOM))
                - sum_empty**n_modes, -200, 100)
assert abs(mu_vib - half_level(T_ROOM, 0) - vibration_shift(T_ROOM)) < 1e-8

# ---- neglected effect: Zeeman shift of the channel Fermi level, fixed density
# (non-interacting electrons only; exchange can make the shift much larger)
mp.mp.dps = 60


def channel_shift(T, B):
    eta = mp.mpf(density / (dos * const.k * T))
    ch = mp.cosh(mp.mpf(zeeman(B) / (KB * T)))
    fugacity = -ch + mp.sqrt(ch**2 - 1 + mp.exp(2 * eta))
    return float(KB * T * mp.log(fugacity / (mp.exp(eta) - 1)))


def scaled_density(mu, B):
    kT = KB * T_ROOM
    return 0.5 * sum(np.logaddexp(0, (mu + sign * zeeman(B)) / kT)
                     for sign in (1, -1))


eta_room = density / (dos * const.k * T_ROOM)
mu_ch = [brentq(lambda mu: scaled_density(mu, B) - eta_room, -300, 300)
         for B in (0.0, B_EX)]
assert abs(mu_ch[1] - mu_ch[0] - channel_shift(T_ROOM, B_EX)) < 1e-9

# ---- neglected effects: orbital shifts, g-factor, tunnelling, breakdown
dia_trap = q**2 * B_EX**2 * trap_radius**2 / (12 * m0) / q * 1e3
dia_layer = q**2 * B_EX**2 * layer_rms**2 / (2 * mass_ratio * m0) / q * 1e3
g_error = half_level(T_COLD, B_EX, G + 0.01) - half_level(T_COLD, B_EX)
field = q * density / (eps0 * eps_r)


def wkb_exponent(length):
    def decay(z):
        height = q * (barrier_eV - field * z)
        return np.sqrt(2 * tunnel_mass * m0 * height) / hbar
    return 2 * quad(lambda u: decay(u * length) * length, 0, 1)[0]


assert field * thickness < barrier_eV      # the barrier stays trapezoidal
trap_time = attempt_time * np.exp(wkb_exponent(depth))
width_meV = hbar / trap_time / q * 1e3
leak = q * density / attempt_time * np.exp(-wkb_exponent(thickness)) * 1e-4

# ---- printed numbers
print(f"g-factor: {G:.1f}")
print(f"Bohr magneton: {MUB:.5f} meV/T")
print(f"kT at 4.2 K: {KB*T_COLD:.4f} meV; at 300 K: {KB*T_ROOM:.3f} meV")
print("At 4.2 K: B (T), Delta (meV), x=Delta/kT, mu_half-E_t (meV),")
print("  field-only part (meV), offset from lower Zeeman level (meV)")
for B in (0.0, 2.0, 5.0, 10.0, 15.0):
    mu_h = half_level(T_COLD, B)
    print(f"  {B:4.1f} {zeeman(B):.4f} {zeeman(B)/(KB*T_COLD):.4f} "
          f"{mu_h:.4f} {mu_h-half_level(T_COLD,0):.4f} {mu_h+zeeman(B):.4f}")
mu_room = half_level(T_ROOM, 0)
field_room = half_level(T_ROOM, B_EX) - mu_room
print(f"mu_half-E_t, 300 K, 0 T: {mu_room:.3f} meV")
print(f"field-only part, 300 K, 10 T: {field_room*1e3:.2f} ueV")
print(f"occupancy at mu=E_t, 0 T: {occ_at_level:.4f}")
print(f"occupancy at mu=E_t, 4.2 K, 10 T: "
      f"{fock_number(0.0, T_COLD, B_EX, U_BIG):.4f}")
print(f"offset if U=0, 4.2 K, 0 T: {fock_level(T_COLD,0,0.0):.4f} meV")
print(f"10-90 % filling width, 4.2 K: {step_width:.3f} meV")
print(f"spin entropy, 4.2 K, 10 T: {spin_entropy:.4f} k (ln 2 = {np.log(2):.4f})")
print(f"mean moment, 4.2 K, 10 T: {moment/MUB:.4f} muB")
print(f"insulator: {thickness*1e9:.0f} nm, trap depth {depth*1e9:.1f} nm, "
      f"eps_r {eps_r:.0f}")
print(f"channel: mass {mass_ratio} m0, degeneracy {band_degeneracy}, "
      f"density {density*1e-4:.1e} cm^-2")
print(f"channel filling n/D: {density/dos/q*1e3:.2f} meV")
print(f"C_ox: {c_ox*1e2:.3f} uF/cm2")
for T in (T_COLD, T_ROOM):
    print(f"C_q at {T} K: {quantum_capacitance(T)*1e2:.1f} uF/cm2; "
          f"lever arm {lever(T):.4f}")
    print(f"  gate offset, 0 T: {half_level(T,0)/lever(T):.3f} mV")
print(f"gate offset, 4.2 K, 10 T: {half_level(T_COLD,B_EX)/lever(T_COLD):.3f} mV")
print(f"10-90 % gate width, 4.2 K: {step_width/lever(T_COLD):.2f} mV")
print(f"estimated U (radius {trap_radius*1e9:.1f} nm): {U_est:.0f} meV")
print(f"U for 1 % change: {repulsion_for_one_percent(T_COLD):.2f} meV (4.2 K), "
      f"{repulsion_for_one_percent(T_ROOM):.0f} meV (300 K)")
print(f"double-occupancy error, 300 K: {double_error_room:.1e} meV")
print(f"vibrations: {n_modes} modes, {mode:.0f} meV, softened "
      f"{softening*100:.0f} %")
print(f"  shift: {vibration_shift(T_ROOM):.2f} meV (300 K), "
      f"{vibration_shift(T_COLD):.0e} meV (4.2 K)")
print(f"channel Fermi shift without interactions, 10 T: {channel_shift(T_COLD,B_EX):.0e} meV (4.2 K)")
print(f"  and {channel_shift(T_ROOM,B_EX)*1e3:.2f} ueV (300 K)")
print(f"diamagnetic shift, 10 T: trap {dia_trap*1e3:.2f} ueV, "
      f"layer {dia_layer*1e3:.2f} ueV")
print(f"change for g + 0.01, 4.2 K, 10 T: {g_error*1e3:.2f} ueV")
print(f"barrier {barrier_eV} eV, tunnel mass {tunnel_mass:.0f} m0, "
      f"attempt time {attempt_time:.0e} s")
print(f"elastic tunnel time of trap: {trap_time*1e3:.1f} ms")
print(f"level width hbar/time: {width_meV:.1e} meV")
print(f"insulator field: {field*1e-8:.2f} MV/cm "
      f"(rough breakdown {breakdown_MVcm:.0f} MV/cm)")
print(f"direct gate leakage: {leak:.0e} A/cm2")
print("done: every assertion held")
```

Output:

```
g-factor: 2.0
Bohr magneton: 0.05788 meV/T
kT at 4.2 K: 0.3619 meV; at 300 K: 25.852 meV
At 4.2 K: B (T), Delta (meV), x=Delta/kT, mu_half-E_t (meV),
  field-only part (meV), offset from lower Zeeman level (meV)
   0.0 0.0000 0.0000 -0.2509 0.0000 -0.2509
   2.0 0.1158 0.3199 -0.2691 -0.0182 -0.1533
   5.0 0.2894 0.7997 -0.3560 -0.1051 -0.0666
  10.0 0.5788 1.5993 -0.5933 -0.3424 -0.0145
  15.0 0.8683 2.3990 -0.8712 -0.6204 -0.0030
mu_half-E_t, 300 K, 0 T: -17.919 meV
field-only part, 300 K, 10 T: -6.48 ueV
occupancy at mu=E_t, 0 T: 0.6667
occupancy at mu=E_t, 4.2 K, 10 T: 0.8374
offset if U=0, 4.2 K, 0 T: -0.3976 meV
10-90 % filling width, 4.2 K: 1.590 meV
spin entropy, 4.2 K, 10 T: 0.1654 k (ln 2 = 0.6931)
mean moment, 4.2 K, 10 T: 0.9216 muB
insulator: 10 nm, trap depth 1.5 nm, eps_r 7
channel: mass 0.5 m0, degeneracy 4, density 5.0e+12 cm^-2
channel filling n/D: 11.97 meV
C_ox: 0.620 uF/cm2
C_q at 4.2 K: 66.9 uF/cm2; lever arm 0.1578
  gate offset, 0 T: -1.590 mV
C_q at 300.0 K: 24.8 uF/cm2; lever arm 0.1707
  gate offset, 0 T: -104.962 mV
gate offset, 4.2 K, 10 T: -3.760 mV
10-90 % gate width, 4.2 K: 10.08 mV
estimated U (radius 0.5 nm): 411 meV
U for 1 % change: 1.69 meV (4.2 K), 121 meV (300 K)
double-occupancy error, 300 K: -2.4e-06 meV
vibrations: 3 modes, 30 meV, softened 10 %
  shift: -4.48 meV (300 K), -4e-33 meV (4.2 K)
channel Fermi shift without interactions, 10 T: -2e-15 meV (4.2 K)
  and -4.08 ueV (300 K)
diamagnetic shift, 10 T: trap 0.37 ueV, layer 0.70 ueV
change for g + 0.01, 4.2 K, 10 T: -2.67 ueV
barrier 2.5 eV, tunnel mass 1 m0, attempt time 1e-13 s
elastic tunnel time of trap: 2.2 ms
level width hbar/time: 3.0e-10 meV
insulator field: 1.29 MV/cm (rough breakdown 10 MV/cm)
direct gate leakage: 4e-54 A/cm2
done: every assertion held
```
